\section*{Iterative Hirshfeld charges: interpolation, convergence and the unbound oxide ion}

\section{Definitions and conventions}

Let $\rho(\mathbf r)$ be the electron density of a molecule with $N$ electrons. Atom $A$ has nuclear charge $Z_A$, population $N_A$ and charge $q_A=Z_A-N_A$, in units of the elementary charge $e$. Atomic units are used otherwise. For each integer electron number $n$ in a chosen table, atom $A$ has a spherically averaged reference density $\rho_A^{n}$, normalised to $n$. A set of reference densities $\rho_A$, placed at the nuclei, defines
\begin{equation}
\rho_0=\sum_B\rho_B,\qquad w_A=\frac{\rho_A}{\rho_0},\qquad
G_A=\int \rho\,w_A\,d\mathbf r .
\label{eq:share}
\end{equation}
The weights are non-negative and sum to one at every point, so $\sum_A G_A=N$ whatever references are used. The question is which references to use.

The working case is linear Li--O--Li with a chosen Li--O distance of 3.10 bohr (1.640 \AA). Its density comes from restricted Hartree--Fock theory in the def2-TZVP basis, with one added diffuse $s$ and $p$ set on oxygen. The atoms are treated by unrestricted Hartree--Fock theory with the $s$ and $p$ functions of the same basis. Neutral O and O$^-$ have two added diffuse sets, with successive exponents reduced by a factor of three. Correlation is left out throughout.

\section{Two schemes that fall short}

The ordinary Hirshfeld scheme takes neutral atoms as references. For Li$_2$O it gives $q_{\rm O}=-0.924$. The partition is thus made with an oxygen atom of 8 electrons and returns one of 8.924. Nothing in $\rho$ singles out the neutral reference, and an ionic one would give other weights. A natural demand is self-consistency: the reference should hold as many electrons as the atom receives.

Suppose this is attempted with integer ions, each used when $N_A$ is nearest to its electron number. The map from old to new populations is then a step function. If the O$^-$ reference returned 9.4 electrons and the O$^{2-}$ reference 9.6, both answers would be self-consistent. The start would decide between them, and a small change of geometry could make the charge jump. A reference that varies continuously with $N_A$ removes the steps in the map, although, as the example below shows, it does not by itself guarantee a single solution.

Linear interpolation is the simplest choice. For $n\le N_A\le n+1$,
\begin{equation}
\rho_A(N_A)=\rho_A^n+(N_A-n)f_A,\qquad f_A=\rho_A^{n+1}-\rho_A^n .
\label{eq:interp}
\end{equation}
Since $\int f_A=1$, the integral of $\rho_A(N_A)$ is $n+(N_A-n)=N_A$, as required. Between two non-negative densities the interpolation stays non-negative. Iterative Hirshfeld populations are the fixed points
\begin{equation}
N_A=G_A(N_1,N_2,\ldots).
\label{eq:fixed}
\end{equation}

The tables here hold O, O$^-$, O$^{2-}$ and Li$^+$, Li. An iteration may leave them, so a continuation is needed. Beyond an end with $m$ electrons I use $\rho_A=(N_A/m)\rho_A^m$, which keeps the density positive and normalised; then $f_A=\rho_A^m/m=\rho_A/N_A$. This is a further convention, and it enters the results below whenever a population leaves its table.

\section{How an error propagates}

Differentiate $G_A=\int\rho\,\rho_A/\rho_0$ with respect to $N_B$. The numerator changes when $A=B$, by $f_A$; the denominator changes by $f_B$ in every case. Hence
\begin{equation}
J_{AB}=\frac{\partial G_A}{\partial N_B}
=\delta_{AB}\int\frac{\rho f_A}{\rho_0}\,d\mathbf r
-\int\frac{\rho\,\rho_A f_B}{\rho_0^2}\,d\mathbf r .
\label{eq:jac}
\end{equation}
Summing over $A$ turns $\sum_A\rho_A$ in the second term into $\rho_0$. The two terms cancel, so each column of $J$ sums to zero. This is charge conservation, and it supplies one zero eigenvalue. At integer populations $f_A$ generally jumps: $G$ is continuous there but usually has a kink.

In Li$_2$O with equal lithium atoms, $N_{\rm Li}=(N-N_{\rm O})/2$, and one variable remains. Write $\rho_L$ for the sum of the two lithium references and $f_L$ for the sum of their derivatives. The map is
\begin{equation}
g(N_{\rm O})=\int\rho\,\frac{\rho_{\rm O}}{\rho_{\rm O}+\rho_L}\,d\mathbf r .
\end{equation}
Raising $N_{\rm O}$ by one unit lowers each $N_{\rm Li}$ by one half, so $d\rho_L/dN_{\rm O}=-f_L/2$. The quotient rule gives
\begin{align}
\lambda=g'(N_{\rm O})
&=\int\rho\,\frac{f_{\rm O}(\rho_{\rm O}+\rho_L)
-\rho_{\rm O}(f_{\rm O}-\tfrac12 f_L)}{\rho_0^2}\,d\mathbf r\nonumber\\
&=\int\rho\,\frac{f_{\rm O}\rho_L+\tfrac12\rho_{\rm O}f_L}{\rho_0^2}\,d\mathbf r .
\label{eq:lambda}
\end{align}
Near a fixed point $N^*$ inside a segment, the error $\epsilon_k=N_k-N^*$ obeys $\epsilon_{k+1}=\lambda\epsilon_k$ to leading order. The iteration converges locally if $|\lambda|<1$. Both terms of Eq.~\eqref{eq:lambda} need overlap between oxygen and lithium references. If these do not overlap, $\lambda=0$ and one step suffices.

The full three-atom Jacobian has another mode. By mirror symmetry, a transfer $(0,1,-1)$ from one lithium to the other is an eigenvector, with eigenvalue
\begin{equation}
\lambda_a=J_{LL}-J_{LL'} ,
\end{equation}
where $L$ and $L'$ now label the two lithium atoms. The vector $(1,-\tfrac12,-\tfrac12)$ has eigenvalue $\lambda$, because its image is also mirror-symmetric and has zero sum. The symmetric solution is locally stable when both $|\lambda|$ and $|\lambda_a|$ are below one.

\subsection{A global statement}

Suppose that $g$ is continuous and nondecreasing on $[a,b]$, with $g(a)\ge a$ and $g(b)\le b$. Start at $N_0=a$. Then $N_1\ge N_0$, and applying $g$ to both sides repeatedly gives $N_{k+1}\ge N_k$. For any fixed point $N^*$ in the interval, $N_k\le N^*$ implies $N_{k+1}=g(N_k)\le g(N^*)=N^*$. The sequence rises, stays below $b$, and has a limit, which by continuity is a fixed point. It is the least one. By the same argument, iterates from $b$ fall to the greatest. Equal limits therefore prove uniqueness in $[a,b]$.

For Li$_2$O, sampling $8\le N_{\rm O}\le10.9$ at intervals of 0.05 found $g$ rising throughout for every reference set used below, with the required signs at the ends. This supports the assumption numerically without proving it between the samples.

\subsection{The scaled region}

With 14 electrons, $N_{\rm O}>10$ means $N_{\rm Li}<2$, so both elements leave their tables together. There $f_{\rm O}=\rho_{\rm O}/N_{\rm O}$ and $f_L=\rho_L/N_{\rm Li}$. With $w_L=1-w_{\rm O}$, Eq.~\eqref{eq:lambda} becomes
\begin{equation}
\lambda=\left(\frac1{N_{\rm O}}+\frac1{2N_{\rm Li}}\right)S,
\qquad S=\int\rho\,w_{\rm O}w_L\,d\mathbf r .
\label{eq:scaled}
\end{equation}
The number $S$ measures how many electrons are shared. Because $w(1-w)$ is concave, its average over $\rho/N$ cannot exceed its value at the average weight. At a fixed point that average is $N_{\rm O}/N$, so
\begin{equation}
S\le N\,\frac{N_{\rm O}}N\,\frac{2N_{\rm Li}}N
=\frac{2N_{\rm O}N_{\rm Li}}{N}.
\end{equation}
The bracket in Eq.~\eqref{eq:scaled} equals $N/(2N_{\rm O}N_{\rm Li})$, and therefore $\lambda\le1$. Equality requires a constant weight wherever $\rho\neq0$: the two references then have the same shape and the charge is undetermined. Otherwise $g(N_{\rm O})-N_{\rm O}$ can cross zero only downwards, and there is at most one fixed point with $10<N_{\rm O}<14$. No such bound has been derived inside the interpolated segment.

\section{The reference that does not exist}

The scheme now asks for a density of free O$^{2-}$. Far from this ion, an electron in an occupied orbital sees the nucleus and nine other electrons, hence a leading potential $(-8+9)/r=+1/r$. An orbital with positive energy oscillates at large distance and cannot be normalised. A finite Gaussian basis hides this by confining the electron.

With zero, one and two added diffuse sets, the highest occupied orbital energy of free O$^{2-}$ is 0.328, 0.191 and 0.124 hartree. These values belong to the closed-shell solution in which both spins and the three $p$ directions are kept equivalent; every computed O$^{2-}$ reference below is of this kind. In the largest basis it lies 0.308 hartree (8.4 eV) above O$^-$. It is not the lowest unrestricted solution: a spin-broken one lies only 0.164 hartree above O$^-$, has $\langle r^2\rangle=104$ bohr$^2$, and as a reference gives $q_{\rm O}=-1.835$ in place of the $-1.989$ found below. The closed-shell $\langle r^2\rangle$, summed over electrons, runs through 23.6, 36.0 and 62.7 bohr$^2$, in increments of 12.4 and 26.6 that grow. For O$^-$ the values are 16.7, 19.0 and 19.4 bohr$^2$, with increments that shrink. Its highest orbital is bound, at $-0.074$ hartree, although in this uncorrelated treatment its total energy lies 0.020 hartree above that of O. The O$^-$ density is thus settling with the basis, while that of O$^{2-}$ shows no sign of doing so.

A stabilisation rule has to be part of the method. One rule is a Watson sphere, a shell of charge $+2$ and radius $R$, which adds
\begin{equation}
v_R(r)=-\frac{2}{\max(r,R)} .
\end{equation}
The leading potential outside becomes $(+1-2)/r=-1/r$, which is attractive. With two added diffuse sets and $R=3$ and 5 bohr, the highest orbital lies at $-0.354$ and $-0.198$ hartree. The density is now well defined, but it depends on $R$. Another rule avoids the dianion by scaling, $\rho_{\rm O}^{10}=\tfrac{10}{9}\rho_{\rm O}^{9}$.

\subsection{How the choice enters the charge}

Change the O$^{2-}$ reference by $\delta\rho$, where $\int\delta\rho=0$. At fixed populations $\rho_{\rm O}$ changes by $c\,\delta\rho$, with $c=N_{\rm O}-9$ for $9\le N_{\rm O}\le10$ and $c=N_{\rm O}/10$ above. The weight changes by
\begin{equation}
\delta w_{\rm O}=c\,\delta\rho\left(\frac1{\rho_0}-\frac{\rho_{\rm O}}{\rho_0^2}\right)
=c\,\delta\rho\,\frac{\rho_L}{\rho_0^2}.
\end{equation}
The fixed point also responds through its own shift, so $\delta N_{\rm O}=\lambda\,\delta N_{\rm O}+\int\rho\,\delta w_{\rm O}$, and
\begin{equation}
\delta N_{\rm O}=\frac{c}{1-\lambda}\int\rho\,\delta\rho\,\frac{\rho_L}{\rho_0^2}\,d\mathbf r .
\label{eq:sens}
\end{equation}
For $0<\lambda<1$, the factor that slows the iteration also amplifies the dependence on the reference. If $N_{\rm O}\le9$ at the fixed point, O$^{2-}$ does not enter and this dependence vanishes.

\section{The algorithm}

\begin{enumerate}
\item Compute the integer-ion densities, average them over angles, and record the rule used for each unbound ion.
\item Tabulate $\rho$ and all references on one molecular grid.
\item Start from neutral atoms. Build $\rho_A(N_A)$ from Eq.~\eqref{eq:interp}, or by scaling beyond a table, and replace $N_A$ by $G_A$.
\item Stop when the populations change by less than a tolerance $\tau$. From a symmetric start in Li$_2$O, the remaining error is about $\tau\lambda/(1-\lambda)$, since the later steps form a geometric series. If the lithium populations differ, $\lambda_a$ also enters, and the slower mode dominates the late error.
\item Evaluate $\lambda$ and $\lambda_a$, and repeat from the other end of the population range and from unequal lithium populations to look for further solutions. Such a search can still miss some, unstable ones in particular.
\end{enumerate}
With one variable, $g(N_{\rm O})-N_{\rm O}=0$ can also be solved by bracketing. For the cases below, Brent's method needed 9 to 11 evaluations of $g$, against 15 to 50 steps of plain iteration. Simple bisection is not always faster: reducing the bracket from 2.9 to $10^{-10}$ takes about 35 halvings. If there are several roots, however, the bracket alone does not say which one it will return.

\section{What Li$_2$O shows}

Only the O$^{2-}$ reference differs between the rows below. ``Free $k$'' means $k$ added diffuse sets. ``Steps'' counts iterations from neutral atoms to $\tau=10^{-10}$, and ``roots'' counts sign changes of $g(N_{\rm O})-N_{\rm O}$ for $8<N_{\rm O}<10.9$.

\begin{center}
\begin{tabular}{lrrrr}
O$^{2-}$ reference & $q_{\rm O}$ ($e$) & $\lambda$ & steps & roots\\
free 0 & $-1.913$ & 0.643 & 50 & 3\\
free 1 & $-2.023$ & 0.061 & 15 & 1\\
free 2 & $-1.989$ & 0.586 & 43 & 1\\
sphere, 3 bohr & $-2.019$ & 0.059 & 17 & 1\\
sphere, 5 bohr & $-2.022$ & 0.061 & 15 & 1\\
scaled O$^-$ & $-1.829$ & 0.614 & 46 & 1
\end{tabular}
\end{center}

The charges span $0.19\,e$ for one and the same molecular density. The free-ion values do not settle as the basis grows: they go down and then up again, although the size of the first step depends on which of the several free 0 solutions is taken, as discussed below. The two spheres differ by only $0.003\,e$, but this holds for these two radii in one molecule and does not make the sphere a neutral choice: radii of 2, 2.65 and 8 bohr give $-1.800$, $-2.010$ and $-2.003$.

Three rows lie beyond $-2$, where $N_{\rm Li}<2$. Those charges rest on the scaling convention as well as on the dianion. An excess of $0.02\,e$ over the formal charge should not be read as a physical loss of lithium core electrons.

\subsection{Fast and slow convergence}

The slopes at the tabulated fixed points fall into two groups, near 0.6 for $N_{\rm O}<10$ and near 0.06 above. The slope is not constant below the kink: at $N_{\rm O}=9.999$ it reaches 1.2 for the 3-bohr sphere and for scaled O$^-$, and about 5 for free 0. Equation~\eqref{eq:lambda} shows what changes at the kink. Below it, $f_L$ comes from the density difference between Li and Li$^+$, which contains the valence electron and the response of the core to it; above it, $f_L$ is proportional to the compact Li$^+$ density. Except for the scaled O$^-$ rule, $f_{\rm O}$ changes as well, from $\rho_{\rm O}^{10}-\rho_{\rm O}^{9}$ to $\rho_{\rm O}^{10}/10$. The lithium term carries most of the drop: for the 5-bohr sphere, between $N_{\rm O}=9.99$ and $10.01$ it falls from 0.51 to 0.04, while the oxygen term falls from 0.06 to 0.02. For the 3-bohr sphere, $N_{\rm O}=10.019$ and $N_{\rm Li}=1.991$, so the bracket in Eq.~\eqref{eq:scaled} is $0.0998+0.2512=0.351$. The shared number is then $S=0.0594/0.351=0.17$ electron, far below the limit $2N_{\rm O}N_{\rm Li}/N=2.85$.

For free 0, one decimal digit costs $\ln10/(-\ln0.643)=5.2$ steps, or 52 steps for ten digits, close to the 50 found. For the 3-bohr sphere the same estimate gives 8 steps, yet 17 are needed. The early iterates explain the difference. They are $-0.924$, $-1.433$ and $-1.689$, with errors of 1.09, 0.59 and 0.33 relative to the limit. The ratios, 0.54 and 0.56, belong to the slow side of the kink, which the iteration must cross first.

\subsection{More than one solution}

The free 0 row has three roots. Iteration from neutral atoms finds the least, $N_{\rm O}=9.913$. At most one root can lie above 10, and the sign changes fall in different sampling intervals of width 0.05. The middle root therefore lies between 9.95 and 10.00, and the greatest lies above 10. At the middle root $g(N_{\rm O})-N_{\rm O}$ crosses zero upwards, so $g$ is not a contraction there. Iteration from $N_{\rm O}=10.9$ indeed ends at a different solution from iteration from neutral atoms. The free 0 entry in the table is thus a choice of branch as well as a response to the reference. The span of $0.19\,e$ is set by free 1 and scaled O$^-$, each of which has a single root.

The same row also shows that local stability is not global. Its $\lambda_a=0.76$ predicts that a small difference between the lithium atoms decays. Yet after a start with $N_{\rm Li}$ differing by 0.2, a difference of 0.071 remains after 400 steps. The end state is an asymmetric fixed point, with $N_{\rm O}=9.943$ and lithium populations of 2.064 and 1.993. In the other five cases the difference vanishes to rounding error.

\subsection{The sensitivity formula at work}

Let the reference go linearly from the 3-bohr sphere to free 2. Half-way, $N_{\rm O}=10.008$ and $c=1.001$. Per unit of the mixing parameter, the direct response is $-0.0226$ electron. Division by $1-\lambda$ gives $-0.0240$, and solving again for slightly shifted mixtures gives the same value. Since $\delta\rho$ integrates to zero, the sign reflects where density is moved relative to the weight $\rho\rho_L/\rho_0^2$.

Over the whole path $N_{\rm O}$ falls from 10.019 to 9.989, by 0.030. The first half contributes 0.011 and the second 0.019. The second half crosses $N_{\rm O}=10$, and the factor $1/(1-\lambda)$ is 1.06 at the sphere end but 2.41 at the free-ion end. The larger shift is consistent with this rise, though the direct response also varies along the path.

The quadrature was checked for four of the six references. For the 3-bohr sphere, a finer grid moves $N_{\rm O}$ by about $10^{-5}$, far less than the differences discussed; for free 0, free 2 and scaled O$^-$, refining the grid leaves all roots unchanged to four decimals. The third decimal of the charges is not converged with the basis. A def2-QZVP basis for molecule and atoms (without the highest angular momenta) moves the ordinary Hirshfeld charge to $-0.921$, the 3-bohr sphere to $-2.020$ and scaled O$^-$ to $-1.828$, and narrows the gap between the spheres to $0.001\,e$; used for the molecule alone, it moves free 0 by about $0.009\,e$. Omitting the diffuse set from the molecular basis shifts free 0 and scaled O$^-$ by $0.02\,e$. To make a charge from this scheme reproducible, state how the molecular density and all reference densities were computed, including the dianion rule, and give the continuation beyond the tables and, where several solutions exist, the starting point.

\section*{Numbers as computed}
\begin{verbatim}
Li-O distance: 3.10 bohr = 1.6404 angstrom
Li2O RHF energy: -89.809264 hartree
electrons on grid: 14.00001; points: 37022
O energy: -74.81137 hartree
O- energy: -74.79120 hartree; highest orbital: -0.0743 hartree
O- <r^2> with 0,1,2 diffuse sets (bohr^2): 16.687 19.008 19.392
O2- reference: highest orbital (hartree), <r^2> (bohr^2)
  free+0      0.3279   23.642
  free+1      0.1908   36.031
  free+2      0.1244   62.670
  Watson3    -0.3538   26.244
  Watson5    -0.1983   36.254
free O2- energy above O- (hartree, eV)
  free+0      0.4369   11.888
  free+1      0.3341    9.090
  free+2      0.3079    8.379
fixed points: q_O (e), q_Li (e), lambda, observed ratio, 1/(1-lambda)
  free+0     -1.9130  0.9565  0.6429  0.6429    2.800
  free+1     -2.0232  1.0116  0.0613  0.0613    1.065
  free+2     -1.9885  0.9942  0.5857  0.5857    2.413
  Watson3    -2.0188  1.0094  0.0594  0.0594    1.063
  Watson5    -2.0220  1.0110  0.0609  0.0609    1.065
  scaledO-   -1.8294  0.9147  0.6136  0.6136    2.588
steps to 1e-10, Brent calls, fixed points in 8 < N_O < 10.9
  free+0       50   11   3
  free+1       15    9   1
  free+2       43   10   1
  Watson3      17   10   1
  Watson5      15    9   1
  scaledO-     46   10   1
Li-Li eigenvalue; N_Li difference after 400 steps from 0.2 (electrons)
  free+0      0.7613   7.085e-02
  free+1      0.0439  -4.441e-16
  free+2      0.5478  -2.665e-15
  Watson3     0.0425   4.441e-16
  Watson5     0.0436  -2.220e-16
  scaledO-    0.6306   1.332e-15
Watson3 iterates: step, q_O (e)
    1  -0.92397
    2  -1.43270
    3  -1.68933
    5  -1.89203
   10  -2.01783
spread of q_O over references: 0.1938 e
half-way Watson3/free+2: N_O = 10.00778, O2- share = 1.0008
  direct response -0.02260, amplified -0.02400, re-solved -0.02400 electrons
largest Jacobian error: 6.1e-09 (dimensionless)
finer grid changes N_O (Watson3) by -8.3e-06 electrons
\end{verbatim}
